# External charge when a charge crosses one layer of a stack: verification in Python

```python
"""
Result under test: in a planar dielectric multilayer between two electrodes at
fixed bias, a charge q that crosses layer j drives through the external wire
    q_ext = q * d_j / sum(d_i),     d_i = 3.9 * t_i / k_i,
t_i = thickness, k_i = static relative permittivity along the normal,
d_i = equivalent (SiO2) thickness.  The substrate electrode is at z = 0, the
gate at z = T.  q moves towards the gate; q_ext is counted from gate to
substrate through the wire, so q_ext = -(change of gate charge).
Numerical Poisson solutions are compared with this formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
m0, kT = const.m_e, const.k * 300.0
nm = 1e-9
K_REF = 3.9


def solve_sheets(cell_k, cell_h, sheets, v_gate):
    """Poisson equation on nodes; sheets = charge per area at each node (C/m2).
    Returns induced substrate charge, induced gate charge, field per cell."""
    g = eps0 * cell_k / cell_h
    matrix = np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1)
    rhs = sheets[1:-1].copy()
    rhs[-1] += g[-1] * v_gate
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, rhs), [v_gate]))
    sub = g[0] * (phi[0] - phi[1]) - sheets[0]
    gate = g[-1] * (phi[-1] - phi[-2]) - sheets[-1]
    return sub, gate, -np.diff(phi) / cell_h


# ---- Test: random stacks, fixed charges, random bias, every layer -----------
rng = np.random.default_rng(7)
worst_random = 0.0
for trial in range(40):
    n_lay, per = int(rng.integers(2, 7)), 4
    t = rng.uniform(0.3, 5.0, n_lay) * nm
    k = rng.uniform(2.0, 80.0, n_lay)
    cell_k, cell_h = np.repeat(k, per), np.repeat(t / per, per)
    fixed = rng.normal(0.0, 0.01, n_lay * per + 1)
    fixed[[0, -1]] = 0.0
    bias, q = rng.uniform(-3, 3), 0.01
    equivalent = K_REF * t / k
    for j in range(n_lay):
        result = []
        for node in (j * per, (j + 1) * per):
            sheets = fixed.copy()
            sheets[node] += q
            result.append(solve_sheets(cell_k, cell_h, sheets, bias))
        q_ext = -(result[1][1] - result[0][1])
        sub_change = result[1][0] - result[0][0]
        assert abs(sub_change - q_ext) < 1e-9 * q
        error = abs(q_ext / q - equivalent[j] / equivalent.sum())
        worst_random = max(worst_random, error)
assert worst_random < 1e-9

# ---- Worked example: SiO2 / HfO2 / Al2O3, rough typical parameters ----------
names = ["SiO2", "HfO2", "Al2O3"]
t_nm = np.array([0.8, 2.0, 0.5])
k_static = np.array([3.9, 20.0, 9.0])
k_fast = np.array([2.1, 4.4, 3.1])       # electronic response only, rough
V = 0.8                                  # volt across the stack
N_trap = 1e16                            # trapped electrons per m2
d_nm = K_REF * t_nm / k_static
d_tot = d_nm.sum()
frac = d_nm / d_tot
S = d_tot * nm / (K_REF * eps0)          # inverse capacitance per area
s1 = d_nm[0] * nm / (K_REF * eps0)

dz = 0.1                                 # nm, interfaces fall on nodes
counts = np.rint(t_nm / dz).astype(int)
edges = np.concatenate(([0], np.cumsum(counts)))
cell_k = np.repeat(k_static, counts)
cell_h = np.full(cell_k.size, dz * nm)
q_sheet = -e * N_trap


def with_sheet(node, bias=V, extra=None):
    sheets = np.zeros(cell_k.size + 1)
    if extra is not None:
        sheets += extra
    sheets[node] += q_sheet
    return solve_sheets(cell_k, cell_h, sheets, bias)


before, after = with_sheet(0), with_sheet(edges[1])
q_ext_example = -(after[1] - before[1])
assert abs(q_ext_example / q_sheet - frac[0]) < 1e-9

# Part of a layer delivers the proportional part of the layer's charge.
half = with_sheet(edges[1] + counts[1] // 2)
half_fraction = -(half[1] - after[1]) / q_sheet
assert abs(half_fraction - 0.5 * frac[1]) < 1e-9

# ---- Test: battery work = change of field energy + work on the charge -------
background = np.zeros(cell_k.size + 1)
background[edges[2]] = 0.004
path = range(edges[1] + 1, edges[2])
force, energy, gate_charge = [], [], []
for node in path:
    _, gq, field = with_sheet(node, extra=background)
    force.append(q_sheet * 0.5 * (field[node - 1] + field[node]))
    energy.append(np.sum(0.5 * eps0 * cell_k * field**2 * cell_h))
    gate_charge.append(gq)
force = np.array(force)
work_on_charge = np.sum(0.5 * (force[1:] + force[:-1])) * dz * nm
battery_work = V * (gate_charge[-1] - gate_charge[0])
balance = energy[-1] - energy[0] + work_on_charge
assert abs(battery_work - balance) < 1e-8 * abs(battery_work)

# ---- Test: voltage shifts when a charge, not the bias, is held --------------
shift_gate_held = brentq(
    lambda x: with_sheet(edges[1], V + x)[1] - V / S, -0.5, 0.5, xtol=1e-13)
shift_sub_held = brentq(
    lambda x: with_sheet(edges[1], V + x)[0] + V / S, -0.5, 0.5, xtol=1e-13)
assert abs(shift_gate_held + e * N_trap * s1) < 1e-9
assert abs(shift_sub_held - e * N_trap * (S - s1)) < 1e-9


# ---- Test: point charge, axisymmetric Poisson equation, anisotropic layers --
def point_charge_gate(node, lateral_factor, dr=0.2, n_r=150):
    """Gate charge per ring induced by a unit charge near the axis (lengths nm).
    The outer rim is grounded, so some charge could be lost there."""
    g = cell_k / dz
    a_z = diags([-g[1:-1], g[:-1] + g[1:], -g[1:-1]], [-1, 0, 1])
    k_lat = cell_k * np.repeat(lateral_factor, counts)
    lat = 0.5 * dz * (k_lat[:-1] + k_lat[1:])
    rim = np.arange(n_r + 1) * dr
    area = np.pi * np.diff(rim**2)
    link = 2 * np.pi * rim / dr
    link[-1] *= 2.0
    a_r = diags([-link[1:-1], link[:-1] + link[1:], -link[1:-1]], [-1, 0, 1])
    matrix = kron(diags(area), a_z) + kron(a_r, diags(lat))
    rhs = np.zeros((n_r, cell_k.size - 1))
    rhs[0, node - 1] = 1.0
    phi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(rhs.shape)
    return -g[-1] * phi[:, -1] * area, rim[1:]


lateral = np.array([1.5, 0.6, 2.0])
gate_1 = point_charge_gate(edges[1], lateral)[0].sum()
gate_2 = point_charge_gate(edges[2], lateral)[0].sum()
point_fractions = np.array([-gate_1, gate_1 - gate_2, 1.0 + gate_2])
assert np.max(np.abs(point_fractions - frac)) < 1e-4
rings, radius = point_charge_gate(edges[1], np.ones(3))
assert abs(-rings.sum() - frac[0]) < 1e-4
r99 = np.interp(0.99, np.cumsum(rings) / rings.sum(), radius)

# ---- Neglected effect: silicon inversion layer instead of a metal plane -----
# One subband, trial density b^3 z^2 exp(-b z)/2, two valleys, no depletion.
m_z, m_d, k_si = 0.916 * m0, 0.190 * m0, 11.7
dos = 2 * m_d / (np.pi * hbar**2)
kin = quad(lambda x: 0.5 * (1 - x / 2)**2 * np.exp(-x), 0, 60)[0]
pot = quad(lambda x: (np.exp(-x) * (1 + x + x * x / 2))**2, 0, 60)[0]
assert abs(kin - 1 / 8 * 2) < 1e-8 and abs(pot - 33 / 16) < 1e-8


def trial_b(n):
    return (33 * m_z * e**2 * n / (8 * k_si * eps0 * hbar**2))**(1 / 3)


def subband_energy(n):
    b = trial_b(n)
    return hbar**2 * b**2 / (8 * m_z) + 33 / 16 * e**2 * n / (k_si * eps0 * b)


def surface_potential(n):
    return (subband_energy(n) + kT * np.log(np.expm1(n / (dos * kT)))) / e


n_ref = V / (S * e)
b_ref = trial_b(n_ref)
best = minimize_scalar(
    lambda x: (kin * hbar**2 * (x * b_ref)**2 / (2 * m_z)
               + 0.5 * pot * e**2 * n_ref / (k_si * eps0 * x * b_ref)) / e,
    bounds=(0.3, 3.0), method="bounded", options={"xatol": 1e-8})
assert abs(best.x - 1) < 1e-4
dn = 1e-4 * n_ref
slope = (surface_potential(n_ref + dn) - surface_potential(n_ref - dn)) / (2 * dn)
d_s = K_REF * eps0 * slope / e / nm
V_total = V + surface_potential(n_ref)


def channel_density(trapped, s_below):
    def mismatch(n):
        drop = e * n * s_below + e * (n + trapped) * (S - s_below)
        return surface_potential(n) + drop - V_total
    return brentq(mismatch, 0.2 * n_ref, 2 * n_ref, rtol=1e-13)


n_surface = channel_density(N_trap, 0.0)
n_after = channel_density(N_trap, s1)
n_empty = channel_density(0.0, 0.0)
f_surface = (n_after - n_surface) / N_trap
f_channel = (n_after + N_trap - n_empty) / N_trap
f_surface_formula = d_nm[0] / (d_tot + d_s)
f_channel_formula = (d_nm[0] + d_s) / (d_tot + d_s)
# 2 percent: d_s is a differential value, the density step is finite.
assert abs(f_surface / f_surface_formula - 1) < 0.02
assert abs(f_channel / f_channel_formula - 1) < 0.02

# ---- Neglected effects: fast response, breakdown, tunnelling ----------------
frac_fast = (t_nm / k_fast) / np.sum(t_nm / k_fast)
field_before = np.abs(before[2][edges[:-1]]) / 1e8      # MV/cm
field_after = np.abs(after[2][edges[:-1]]) / 1e8
breakdown = 10.0                                       # MV/cm, rough, SiO2
barrier_eV = np.array([3.1, 1.5, 2.8])                  # rough, from Si band edge
mass_ratio = np.array([0.5, 0.2, 0.3])                  # rough tunnelling masses
E0 = subband_energy(n_ref)
action, drop = 0.0, 0.0
for i in range(3):
    slope_i = field_before[i] * 1e8

    def kappa(z, i=i, drop=drop, slope_i=slope_i):
        height = barrier_eV[i] * e - E0 - e * (drop + slope_i * z * nm)
        return np.sqrt(2 * mass_ratio[i] * m0 * max(height, 0.0)) / hbar * nm

    action += quad(kappa, 0, t_nm[i])[0]
    drop += slope_i * t_nm[i] * nm
assert abs(drop - V) < 1e-9
transmission = np.exp(-2 * action)
leak = e * n_ref * E0 / const.h * transmission          # A/m2
leak_time = abs(q_ext_example) / leak

# ---- Output ------------------------------------------------------------------
uC = 100.0                                              # C/m2 to uC/cm2
print(f"Largest error of fraction, 40 random stacks: {worst_random:.0e}")
for i in range(3):
    print(f"{names[i]}: t = {t_nm[i]:.1f} nm, k = {k_static[i]:.1f}, "
          f"equivalent thickness = {d_nm[i]:.4f} nm")
print(f"Total equivalent thickness: {d_tot:.4f} nm")
print(f"Total physical thickness: {t_nm.sum():.1f} nm")
for i in range(3):
    print(f"{names[i]}: charge fraction = {frac[i]:.4f}, "
          f"point-charge solver = {point_fractions[i]:.4f}, "
          f"physical thickness share = {t_nm[i] / t_nm.sum():.4f}")
print(f"Fraction for half of the HfO2 layer: {half_fraction:.4f}")
print(f"Voltage across the stack: {V:.2f} V")
print(f"Stack capacitance: {uC / S:.3f} uF/cm2")
print(f"Gate charge before trapping: {before[1] * uC:.4f} uC/cm2")
print(f"Trapped electrons: {N_trap / 1e4:.1e} per cm2")
print(f"Charge that crosses SiO2: {q_sheet * uC:.4f} uC/cm2")
print(f"External charge, gate to substrate: {q_ext_example * uC:.4f} uC/cm2")
print(f"Gate charge after trapping: {after[1] * uC:.4f} uC/cm2")
print(f"Gate voltage change, gate charge held: {shift_gate_held * 1e3:.2f} mV")
print(f"Gate voltage change, substrate charge held: {shift_sub_held * 1e3:.2f} mV")
for i in range(3):
    print(f"{names[i]}: field before = {field_before[i]:.3f} MV/cm, "
          f"after = {field_after[i]:.3f} MV/cm")
print(f"Rough SiO2 breakdown field (input): {breakdown:.0f} MV/cm")
print(f"SiO2 field before trapping / breakdown: {field_before[0] / breakdown:.2f}")
print(f"Radius holding 99% of one electron's gate charge: {r99:.1f} nm")
print(f"Inversion density: {n_ref / 1e4:.3e} per cm2")
print(f"Subband energy above Si band edge: {E0 / e:.3f} eV")
print(f"Mean distance of channel electrons from oxide: {3 / b_ref / nm:.2f} nm")
print(f"Silicon equivalent thickness d_s: {d_s:.3f} nm")
print(f"SiO2 fraction, Si electrode, start at oxide surface: {f_surface:.4f}")
print(f"  same from d_1/(d+d_s): {f_surface_formula:.4f}")
print(f"SiO2 fraction, Si electrode, electron from channel: {f_channel:.4f}")
print(f"  same from (d_1+d_s)/(d+d_s): {f_channel_formula:.4f}")
for i in range(3):
    print(f"{names[i]}: electronic-only k = {k_fast[i]:.1f}, "
          f"fraction before lattice response = {frac_fast[i]:.4f}")
for i in range(3):
    print(f"{names[i]}: rough barrier = {barrier_eV[i]:.1f} eV, "
          f"tunnelling mass = {mass_ratio[i]:.1f} m_e")
print(f"WKB transmission, order of magnitude: {transmission:.0e}")
print(f"Leakage current, order of magnitude: {leak / 1e4:.0e} A/cm2")
print(f"Time for leakage to equal external charge: {leak_time:.0e} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Largest error of fraction, 40 random stacks: 8e-14
SiO2: t = 0.8 nm, k = 3.9, equivalent thickness = 0.8000 nm
HfO2: t = 2.0 nm, k = 20.0, equivalent thickness = 0.3900 nm
Al2O3: t = 0.5 nm, k = 9.0, equivalent thickness = 0.2167 nm
Total equivalent thickness: 1.4067 nm
Total physical thickness: 3.3 nm
SiO2: charge fraction = 0.5687, point-charge solver = 0.5687, physical thickness share = 0.2424
HfO2: charge fraction = 0.2773, point-charge solver = 0.2773, physical thickness share = 0.6061
Al2O3: charge fraction = 0.1540, point-charge solver = 0.1540, physical thickness share = 0.1515
Fraction for half of the HfO2 layer: 0.1386
Voltage across the stack: 0.80 V
Stack capacitance: 2.455 uF/cm2
Gate charge before trapping: 1.9639 uC/cm2
Trapped electrons: 1.0e+12 per cm2
Charge that crosses SiO2: -0.1602 uC/cm2
External charge, gate to substrate: -0.0911 uC/cm2
Gate charge after trapping: 2.0550 uC/cm2
Gate voltage change, gate charge held: -37.12 mV
Gate voltage change, substrate charge held: 28.15 mV
SiO2: field before = 5.687 MV/cm, after = 5.487 MV/cm
HfO2: field before = 1.109 MV/cm, after = 1.160 MV/cm
Al2O3: field before = 2.464 MV/cm, after = 2.579 MV/cm
Rough SiO2 breakdown field (input): 10 MV/cm
SiO2 field before trapping / breakdown: 0.57
Radius holding 99% of one electron's gate charge: 9.5 nm
Inversion density: 1.226e+13 per cm2
Subband energy above Si band edge: 0.232 eV
Mean distance of channel electrons from oxide: 1.42 nm
Silicon equivalent thickness d_s: 0.414 nm
SiO2 fraction, Si electrode, start at oxide surface: 0.4380
  same from d_1/(d+d_s): 0.4393
SiO2 fraction, Si electrode, electron from channel: 0.6672
  same from (d_1+d_s)/(d+d_s): 0.6669
SiO2: electronic-only k = 2.1, fraction before lattice response = 0.3822
HfO2: electronic-only k = 4.4, fraction before lattice response = 0.4560
Al2O3: electronic-only k = 3.1, fraction before lattice response = 0.1618
SiO2: rough barrier = 3.1 eV, tunnelling mass = 0.5 m_e
HfO2: rough barrier = 1.5 eV, tunnelling mass = 0.2 m_e
Al2O3: rough barrier = 2.8 eV, tunnelling mass = 0.3 m_e
WKB transmission, order of magnitude: 8e-10
Leakage current, order of magnitude: 9e-02 A/cm2
Time for leakage to equal external charge: 1e-06 s
ALL CHECKS PASSED
```
